# Potential farthest from a charged defect in a periodic cell

**Problem.** A defect of charge $+e$ in a wide-gap semiconductor is modelled as a point charge at the origin of a cube of edge $L=1$ nm (10 Å), repeated periodically. The medium is uniform and isotropic, with relative permittivity $\varepsilon=10$. A uniform background of total charge $-e$ per cell makes the cell neutral, and the electrostatic potential $\phi$ has zero average over the cell. What is $\phi$ at the point farthest from all the charges? What follows for a calculation that uses this point to align the potentials of a defect cell and a perfect crystal?

## A tempting solution

The farthest point is the cube corner $\mathbf c=(L/2,L/2,L/2)$, at distance $\sqrt3L/2=0.866$ nm from the nearest charges. The cell is neutral, so the background screens the charge. Far from the defect nothing of its potential is left, and $\phi(\mathbf c)=0$. Any potential that a first-principles calculation shows there must then be an arbitrary offset, to be subtracted in full.

The fault lies in the step from "neutral" to "zero". For an isolated neutral object we choose the potential to vanish at infinity. A periodic cell has no such distant region, and its free constant has already been fixed by the zero average. The potential is high near the positive charge, so it must be negative elsewhere. Whether the corner is such a place, and how negative it is, has to be calculated.

## The equation and its free constant

Poisson's equation is

$$-\varepsilon_0\varepsilon\nabla^2\phi=e\Big[\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)-\frac1{L^3}\Big],$$

where $\mathbf R$ runs over the charges. Integrated over a cell, the left side vanishes because the fluxes through opposite faces cancel. The right side must vanish too, which is why the background is needed.

Measure lengths in units of $L$ and write $\phi=Uv$ with $U=e/(4\pi\varepsilon_0\varepsilon L)$. The Laplacian gives a factor $L^{-2}$ and the delta function a factor $L^{-3}$. Since $\varepsilon_0\varepsilon U/L^2=e/(4\pi L^3)$,

$$-\nabla^2v=4\pi\Big[\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)-1\Big],\qquad \langle v\rangle=0 .$$

The solution is unique. The difference $w$ of two solutions is periodic with $\nabla^2w=0$, so $\int|\nabla w|^2=-\int w\nabla^2w=0$. Thus $w$ is constant, and the zero average makes it zero.

To construct $v$, let the point sources spread by diffusion, $\partial_tK_t=\nabla^2K_t$, starting from $K_0=\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)$:

$$K_t(\mathbf r)=\sum_{\mathbf n}e^{-4\pi^2n^2t}\cos(2\pi\mathbf n\cdot\mathbf r),$$

with $\mathbf n$ running over integer vectors. At late times $K_t\to1$ exponentially fast. The solution is

$$v=4\pi\int_0^\infty(K_t-1)\,dt .$$

Its average vanishes because $K_t$ has average 1, and

$$-\nabla^2v=-4\pi\int_0^\infty\partial_tK_t\,dt=4\pi(K_0-1),$$

as required. With $s=4\pi t$ the exponent becomes $-\pi n^2s$, and the sum factorises over the three directions:

$$v(x,y,z)=\int_0^\infty\big[\theta(x,s)\theta(y,s)\theta(z,s)-1\big]ds,\qquad \theta(x,s)=\sum_{n=-\infty}^{\infty}e^{-\pi n^2s}\cos2\pi nx .$$

## The sign, before any number

We show that $\theta$ is positive and smallest at $x=1/2$. Put $q=e^{-\pi s}<1$ and consider

$$F(z)=\prod_{m\ge1}(1+q^{2m-1}z)(1+q^{2m-1}/z).$$

Replacing $z$ by $q^2z$ shifts each set of factors by one place, so

$$F(q^2z)=F(z)\,\frac{1+1/(qz)}{1+qz}=\frac{F(z)}{qz}.$$

Insert $F=\sum_na_nz^n$ into $qzF(q^2z)=F(z)$. Equal powers give $a_n=q^{2n-1}a_{n-1}$, hence $a_n=a_0q^{n^2}$. At $z=1$ both the product and $\sum_nq^{n^2}$ are positive, so $a_0>0$. Setting $z=e^{2\pi ix}$,

$$\theta(x,s)=\frac1{a_0}\prod_{m\ge1}\big(1+2q^{2m-1}\cos2\pi x+q^{4m-2}\big).$$

Each factor is at least $(1-q^{2m-1})^2>0$ and falls as $x$ goes from 0 to $1/2$. By symmetry, $x=1/2$ is the minimum over the period.

For every $s$ the product of the three $\theta$ is therefore smallest at the corner, and so is $v$. A non-constant function with zero average has a negative minimum. Hence $\phi(\mathbf c)<0$ for any $L$ and any positive $\varepsilon$ in this model. The farthest point is the lowest point of the potential.

## The value

For small $s$ the series for $\theta$ converges slowly, and a sum of Gaussians is better:

$$\theta(x,s)=\frac1{\sqrt s}\sum_n e^{-\pi(x+n)^2/s}.$$

To verify this, take the $m$-th Fourier coefficient of the right side. The sum over $n$ extends the integral from one period to the whole line, which gives

$$\frac1{\sqrt s}\int_{-\infty}^{\infty}e^{-\pi x^2/s}e^{-2\pi imx}dx=e^{-\pi m^2s},$$

the coefficient in the original series.

Split the integral for $v$ at $s=1$. Below it, a charge at distance $d$ contributes, with $u=s^{-1/2}$,

$$\int_0^1s^{-3/2}e^{-\pi d^2/s}ds=2\int_1^\infty e^{-\pi d^2u^2}du=\frac{\operatorname{erfc}(\sqrt\pi\,d)}d,$$

and the term $-1$ in the integrand contributes $-1$. Above $s=1$, the $\mathbf n=0$ term cancels that $-1$, and each other term gives $\int_1^\infty e^{-\pi n^2s}ds=e^{-\pi n^2}/(\pi n^2)$. Together,

$$v(\mathbf r)=-1+\sum_{\mathbf R}\frac{\operatorname{erfc}(\sqrt\pi|\mathbf r-\mathbf R|)}{|\mathbf r-\mathbf R|}+\sum_{\mathbf n\ne0}\cos(2\pi\mathbf n\cdot\mathbf r)\frac{e^{-\pi n^2}}{\pi n^2}.$$

The constant $-1$ carries the zero-average condition. The cell average of the erfc sum is $4\pi\int_0^\infty r\operatorname{erfc}(\sqrt\pi r)\,dr=4\pi\cdot\frac1{4\pi}=1$, while the cosines average to zero.

At the corner eight charges lie at $d=\sqrt3/2$, and $\cos(2\pi\mathbf n\cdot\mathbf c)=(-1)^{n_1+n_2+n_3}$. The terms are:

- constant: $-1$
- eight nearest charges: $+0.276629$
- all farther charges: $+0.000468$
- six terms with $n^2=1$: $-6e^{-\pi}/\pi=-0.082533$
- twelve terms with $n^2=2$: $+12e^{-2\pi}/(2\pi)=+0.003567$
- eight terms with $n^2=3$: $-8e^{-3\pi}/(3\pi)=-0.000068$
- remaining terms: $+0.000001$

They add to $v(\mathbf c)=-0.801936$. With $e/(4\pi\varepsilon_0)=1.43996$ V nm we have $U=1.43996/(10\times1)=0.143996$ V, and

$$\phi(\mathbf c)=0.143996\times(-0.801936)\ \text{V}=-0.1155\ \text{V}.$$

With one more digit the value is $-0.11548$ V, which rounds to $-0.115$ V at three decimals. A direct finite-difference solution of Poisson's equation, with 24, 48 and 96 points per edge and extrapolated to zero spacing, also gives $-0.11548$ V.

The same formula gives $v=-0.0959$ midway between neighbouring charges and $v=-0.5825$ at a face centre. Along the cube edge, the potential is already slightly negative half an edge from a charge; at the same distance it depends on direction.

## What a larger cell does

At fixed $\varepsilon$ the offset falls as $1/L$: doubling the edge gives $-0.0577$ V, and reaching 10 mV in magnitude takes $L=11.55$ nm. An isolated charge in the same medium would give $+0.1663$ V at 0.866 nm, with the opposite sign. Both values scale as $1/L$ when the point stays at the corner. Their difference therefore shrinks as the cell grows, but their ratio stays at $-0.69$ and the signs remain opposite.

At a fixed distance from the charge the limit is different. For small $r$ in units of $L$, $\operatorname{erfc}(\sqrt\pi r)/r=1/r-2+O(r^2)$, and all other terms of $v$ remain finite. In ordinary units $\phi=e/(4\pi\varepsilon_0\varepsilon r)+O(1/L)$, so the isolated potential is recovered there.

## The right alignment

Let $\phi_{\rm calc}$ be the computed potential of the charged-defect cell minus that of the perfect crystal, also with zero average. What remains after the long-range model has been removed is the alignment constant

$$C=\phi_{\rm calc}(\mathbf c)-\phi(\mathbf c).$$

The tempting solution uses $C'=\phi_{\rm calc}(\mathbf c)$ instead, so $C'-C=\phi(\mathbf c)=-0.1155$ V. The formation energy of a defect with charge $+e$ includes the energy of one electron moved to a reservoir, whose level is referred to this potential. In a correction scheme that adds the defect charge times the alignment constant, with the separate correction for the interaction between periodic images held fixed, the misplaced reference changes the formation energy by 0.1155 eV in magnitude.

One source of a genuine $C$ is that a real crystal screens less well at short distances. A simple model replaces $1/\varepsilon$ by

$$\varepsilon^{-1}(G)=\frac1\varepsilon+\Big(1-\frac1\varepsilon\Big)\frac{G^2}{G^2+\kappa^2}$$

for each wave vector $G$. Dividing by $G^2$, as Poisson's equation requires, gives the extra Fourier components

$$\Big(1-\frac1\varepsilon\Big)\frac{e}{\varepsilon_0L^3}\,\frac1{G^2+\kappa^2},\qquad G\ne0 .$$

If $G=0$ were included, they would sum to potentials proportional to $e^{-\kappa d}/d$ around the charges. At the corner $\kappa d\approx17$ for $1/\kappa=0.05$ nm, so these are negligible. The missing $G=0$ term remains:

$$C\approx-\Big(1-\frac1\varepsilon\Big)\frac{e}{\varepsilon_0\kappa^2L^3}=-0.0407\ \text{V}.$$

In this model the corner potential is $-0.1155-0.0407=-0.156$ V. The correct alignment of the potentials keeps the second part; the tempting one takes the whole. This is a statement about potentials. For the energy of a fixed charge in this linear medium, which is half the charge times the potential it produces at its own site, the missing $G=0$ term leaves $\tfrac12eC\approx-0.020$ eV beyond the point-charge image energy, not $eC$. The rule "charge times alignment constant" holds in full for an offset caused by the width of the charge, treated next, because the width then enters the energy twice.

The width of the charge also matters. A Gaussian of standard deviation $\sigma$ in each direction is the diffused source $K_{t_0}$ with $2t_0=(\sigma/L)^2$. The integral for $v$ then starts at $t_0$, which removes $4\pi\int_0^{t_0}(K_t-1)dt$. At the corner $K_t$ is negligible for such short times, so $v$ rises by $4\pi t_0=2\pi(\sigma/L)^2$. For $\sigma=0.1$ nm this is $0.143996\times2\pi\times0.01$ V $=9.05$ mV. The estimate fails once the charge density reaches the corner, and a weakly bound state in a small cell can do that.

## Beside a real material

A permittivity of 10 is roughly the static value for GaN; the 1 nm cube is a model cell, small for a defect calculation. The static value applies when the ions relax. With ions held fixed, a rough permittivity of 5 doubles the result to $-0.2310$ V. Uniaxial permittivities of 9.7, 9.7 and 10.6 shift it by just $-0.35$ mV: their mean is still 10, and the three axes are equivalent at the corner, so the first-order changes cancel. Of the three corrections estimated at static permittivity (short-range screening, charge width and anisotropy), short-range screening is the largest for the parameters chosen here. The rough screening length above moves the corner potential by about 35% of its value. This share scales as $1/\kappa^2$, from 23% at 0.04 nm to 69% at 0.07 nm, and one length here stands for both electronic and ionic screening, so only its order of magnitude is meaningful.

In a device the compensating charge sits on other defects, carriers or electrodes, not in a uniform background, so $\phi(\mathbf c)$ belongs to the periodic calculation and is not a voltage to be measured. For the isolated defect, $10^{17}$ cm$^{-3}$ free carriers at 300 K give a Debye length of about 12 nm. The linear Debye formula, which multiplies the potential by $e^{-r/\lambda}$ with $\lambda$ the Debye length, then lowers it at 0.866 nm by roughly 10 mV. This number is not a reliable estimate, because the formula assumes $e\phi\ll k_BT$, while here $e\phi$ is about 0.17 eV and $k_BT$ about 0.026 eV. Electrons, which the positive defect attracts, gather near it and screen it more strongly than the linear formula says. A classical nonlinear treatment is no better at this distance: for an electron mass of about 0.2, as in GaN, the effective Bohr radius is about 2.6 nm, so the electrons cannot be confined within 0.866 nm, and this limits the enhancement. The numerical output below lists the values used.

## Computed values

```
cell edge L = 1.00 nm
relative permittivity = 10.0
e/(4 pi eps0) = 1.43996 V nm
potential unit e/(4 pi eps0 eps L) = 0.143996 V
distance of corner from charge = 0.8660 nm
Terms of v at the corner (dimensionless):
  constant from zero mean = -1.000000
  nearest 8 charges = 0.276629
  all farther charges = 0.000468
  Fourier shell n^2=1, 6 terms = -0.082533
  Fourier shell n^2=2, 12 terms = 0.003567
  Fourier shell n^2=3, 8 terms = -0.000068
  remaining Fourier terms = 0.000001
v at corner = -0.801936
v at edge midpoint (1/2,0,0) = -0.095932
v at face centre (1/2,1/2,0) = -0.582522
potential at corner, formula = -0.11548 V
potential at corner, Poisson grid = -0.11548 V
potential at corner, three decimals = -0.115 V
electron energy at corner = 0.1155 eV
isolated charge, same distance = 0.1663 V
potential at corner for doubled edge = -0.05774 V
edge for a 10 mV offset = 11.55 nm
Neglected effects (rough parameters):
  clamped-ion permittivity = 5.0
  corner potential, clamped ions = -0.2310 V
  uniaxial permittivities = 9.7, 10.6
  corner potential, uniaxial = -0.11583 V
  shift by uniaxial permittivity = -0.350 mV
  Gaussian charge width sigma = 0.10 nm
  shift by charge width = 9.05 mV
  short-range screening length = 0.050 nm
  shift by short-range screening = -40.71 mV
  carrier density = 1.0e+17 cm^-3
  temperature = 300 K
  Debye length = 11.95 nm
  carrier shift, isolated defect = -11.62 mV
```
